# Why Laue spots miss the dilation and a free surface restores it: test program

```python
"""
Result under test: directions of white-beam Laue spots fix the lattice map F only
up to a factor, hence only the deviatoric strain e; zero normal stress on the
surface with normal n then gives the elastic dilation
    Delta = -3 n.(C:e).n / (n.(C:I).n)     [cubic: -n.(C:e).n / K].
Symbols: F = Q (I + eps), Q rotation from crystal to sample axes, eps elastic
strain in crystal axes, Delta = trace(eps), C stiffness, K bulk modulus,
g reciprocal vector, hkl its indices, sample z axis = surface normal.
Stress in MPa, lengths in nm, photon energy in keV.
"""
import numpy as np
import sympy as sp
from scipy import constants as const

rng = np.random.default_rng(7)
I3 = np.eye(3)
HC = const.h * const.c / const.e * 1e6            # keV nm
A0 = 0.3615                                       # rough Cu lattice parameter, nm
C11, C12, C44 = 168e3, 121e3, 75e3                # rough Cu stiffness, MPa
K = (C11 + 2 * C12) / 3
E_MIN, E_MAX = 5.0, 22.0
BEAM = np.array([1.0, 0.0, -1.0]) / np.sqrt(2)
CENTRE = np.array([1.0, 0.0, 1.0]) / np.sqrt(2)   # detector centre direction
HALF_ANGLE = 35.0                                 # detector half-angle, degrees

# orthonormal basis of symmetric matrices, to invert stiffness tensors
BASIS = []
for i in range(3):
    for j in range(i, 3):
        m = np.zeros((3, 3))
        m[i, j] = m[j, i] = 1.0 if i == j else np.sqrt(0.5)
        BASIS.append(m)
BASIS = np.array(BASIS)
LEVI = np.zeros((3, 3, 3))
for i, j, k in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    LEVI[i, j, k], LEVI[i, k, j] = 1.0, -1.0


def cubic_stiffness(c11, c12, c44):
    c = c12 * np.einsum('ij,kl->ijkl', I3, I3)
    c += c44 * (np.einsum('ik,jl->ijkl', I3, I3) + np.einsum('il,jk->ijkl', I3, I3))
    for a in range(3):
        c[a, a, a, a] += c11 - c12 - 2 * c44
    return c


def contract(c, strain):
    return np.einsum('ijkl,kl->ij', c, strain)


def strain_from_stress(c, stress):
    c6 = np.einsum('aij,ijkl,bkl->ab', BASIS, c, BASIS)
    s6 = np.einsum('aij,ij->a', BASIS, stress)
    return np.einsum('a,aij->ij', np.linalg.solve(c6, s6), BASIS)


def surface_dilation(e, n, c):
    return -3 * (n @ contract(c, e) @ n) / (n @ contract(c, I3) @ n)


def unit(v):
    return v / np.linalg.norm(v, axis=-1, keepdims=True)


def laue(F, hkl, beam=BEAM):
    """Outgoing unit vectors and photon energies from k_out = k_in + g."""
    g = hkl @ np.linalg.inv(F) / A0
    g2 = np.sum(g * g, axis=1)
    k = -g2 / (2 * np.sum(g * beam, axis=1))
    return beam + g / k[:, None], HC * k


def visible_reflections(F):
    r = np.arange(-12, 13)
    hkl = np.array(np.meshgrid(r, r, r, indexing='ij')).reshape(3, -1).T
    odd = np.sum(hkl % 2, axis=1)
    hkl = hkl[((odd == 0) | (odd == 3)) & np.any(hkl != 0, axis=1)]
    hkl = hkl[(hkl @ np.linalg.inv(F)) @ BEAM < -1e-9]
    out, energy = laue(F, hkl)
    keep = (energy > E_MIN) & (energy < E_MAX)
    keep &= out @ CENTRE > np.cos(np.radians(HALF_ANGLE))
    hkl = hkl[keep]
    assert np.abs(hkl).max() < 12                 # index range is large enough
    lowest = {}
    for h in sorted(hkl.tolist(), key=lambda v: sum(x * x for x in v)):
        d = int(np.gcd.reduce(np.abs(h)))
        lowest.setdefault(tuple(x // d for x in h), h)   # one spot per direction
    return np.array(list(lowest.values()), dtype=float)


def constraint_matrix(q, hkl):
    """Rows of q x (M h) = 0 for the nine entries of M."""
    return np.einsum('ijk,nj,nl->nikl', LEVI, unit(q), unit(hkl)).reshape(-1, 9)


def read_pattern(out, hkl):
    """Spot directions only -> e, Q, unscaled F, unscaled stretch, singular values."""
    _, sv, vt = np.linalg.svd(constraint_matrix(out - BEAM, hkl), full_matrices=False)
    F = np.linalg.inv(vt[-1].reshape(3, 3)).T
    if np.linalg.det(F) < 0:
        F = -F
    w, s, v = np.linalg.svd(F)
    U = v.T @ np.diag(s) @ v
    return 3 * U / np.trace(U) - I3, w @ v, F, U, sv


def dilation_from_spots(out, hkl, c):
    e, Q = read_pattern(out, hkl)[:2]
    return surface_dilation(e, Q[2], c)


def dilation_from_energy(out, energy, hkl, index):
    """Adds the photon energy of one reflection, which fixes the scale."""
    F, U = read_pattern(out, hkl)[2:4]
    g_measured = energy[index] / HC * np.linalg.norm(out[index] - BEAM)
    g_unscaled = np.linalg.norm(hkl[index] @ np.linalg.inv(F)) / A0
    return np.trace(U) * g_unscaled / g_measured - 3


def grain_axes(normal, in_plane):
    n, x = unit(np.array(normal, float)), unit(np.array(in_plane, float))
    assert abs(n @ x) < 1e-12
    return np.array([x, np.cross(n, x), n])


C = cubic_stiffness(C11, C12, C44)
stress = np.array([[250.0, 30.0, 0.0], [30.0, 150.0, 0.0], [0.0, 0.0, 0.0]])

# --- first-order rotation of a reciprocal direction, by finite differences
g0 = unit(rng.normal(size=3))
trial = rng.normal(size=(3, 3))
trial = (trial + trial.T) / 2
step = 1e-5
for strain in (trial, I3):
    plus = unit(np.linalg.inv(I3 + step * strain).T @ g0)
    minus = unit(np.linalg.inv(I3 - step * strain).T @ g0)
    predicted = -(strain @ g0 - g0 * (g0 @ strain @ g0))
    assert np.allclose((plus - minus) / (2 * step), predicted, atol=1e-7)

# --- how many reflections are needed
M = np.linalg.inv(I3 + 0.01 * trial).T
general = np.array([[1, 0, 0], [0, 1, 0], [0, 0, 1], [1, 1, 1]], float)
coplanar = np.array([[1, 0, 0], [0, 1, 0], [0, 0, 1], [1, 1, 0]], float)
rank_general = np.linalg.matrix_rank(constraint_matrix(general @ M.T, general), tol=1e-9)
rank_coplanar = np.linalg.matrix_rank(constraint_matrix(coplanar @ M.T, coplanar), tol=1e-9)
assert rank_general == 8 and rank_coplanar < 8

# --- general anisotropic stiffness: dilation formula, and pressure makes a deviator
for _ in range(20):
    a = rng.normal(size=(6, 6))
    c_any = np.einsum('ab,aij,bkl->ijkl', 5 * np.eye(6) + 0.3 * a @ a.T, BASIS, BASIS)
    n = unit(rng.normal(size=3))
    s = rng.normal(size=(3, 3))
    s = s + s.T
    s = s - np.outer(n, n) * (n @ s @ n)
    eps = strain_from_stress(c_any, s)
    e = eps - np.trace(eps) / 3 * I3
    assert abs(surface_dilation(e, n, c_any) - np.trace(eps)) < 1e-9
    eps_p = strain_from_stress(c_any, I3)
    assert np.linalg.norm(eps_p - np.trace(eps_p) / 3 * I3) > 1e-4
    # cubic expression for the normal component of C:e
    s_nn = 2 * C44 * (n @ e @ n) + (C11 - C12 - 2 * C44) * np.sum(n**2 * np.diag(e))
    assert abs(s_nn - n @ contract(C, e) @ n) < 1e-6
eps_p = strain_from_stress(C, I3)
assert np.linalg.norm(eps_p - np.trace(eps_p) / 3 * I3) < 1e-15

# --- three grains under the same film stress, read from spot directions only
G_VOIGT = (C11 - C12 + 3 * C44) / 5
grains = {'[111]': ((1, 1, 1), (1, -1, 0)), '[001]': ((0, 0, 1), (1, 0, 0)),
          '[123]': ((1, 2, 3), (3, 0, -1))}
table = {}
for name, (normal, in_plane) in grains.items():
    Q0 = grain_axes(normal, in_plane)
    eps = strain_from_stress(C, Q0.T @ stress @ Q0)
    true = np.trace(eps)
    F = Q0 @ (I3 + eps)
    hkl = visible_reflections(Q0)
    out, energy = laue(F, hkl)
    e, Q, _, _, sv = read_pattern(out, hkl)
    found = surface_dilation(e, Q[2], C)
    assert sv[-1] / sv[0] < 1e-12 and sv[-2] / sv[0] > 1e-3
    assert np.allclose(Q, Q0, atol=1e-10)
    assert np.allclose(e, (eps - true / 3 * I3) / (1 + true / 3), atol=1e-10)
    assert abs(found - true / (1 + true / 3)) < 1e-10
    sigma = Q @ contract(C, e + found / 3 * I3) @ Q.T
    assert np.allclose(sigma, stress, atol=0.1)   # second order in strain
    e_nn = Q[2] @ e @ Q[2]
    table[name] = (e_nn, found, -found / e_nn, -2 * G_VOIGT * e_nn / K)
    if name == '[111]':
        main = (Q0, eps, true, F, hkl, out, energy, e, Q, sv, found, sigma)
assert abs(table['[111]'][2] - 2 * C44 / K) < 1e-8
assert abs(table['[001]'][2] - (C11 - C12) / K) < 1e-8

Q0, eps, true, F, hkl, out, energy, e, Q, sv, found, sigma = main
e_s = Q @ e @ Q.T
s_s = Q @ contract(C, e) @ Q.T

# --- a pure change of scale moves no spot but changes each photon energy
out_big, energy_big = laue(1.05 * F, hkl)
scale_shift = np.linalg.norm(out_big - out, axis=1).max()
assert scale_shift < 1e-12 and np.allclose(energy_big * 1.05, energy, rtol=1e-12)
strain_shift = np.linalg.norm(out - laue(Q0, hkl)[0], axis=1).max()
assert strain_shift > 1e-4

# --- one photon energy restores the scale; uniform heating separates the two routes
mid = int(np.argmax(out @ CENTRE))
by_energy = dilation_from_energy(out, energy, hkl, mid)
assert abs(by_energy - true) < 1e-10
energy_shift = 1e3 * (energy[mid] - laue(F / (1 + true / 3), hkl)[1][mid])
ALPHA, HEATING = 17e-6, 10.0                      # rough Cu expansion 1/K, and K
out_hot, energy_hot = laue((1 + ALPHA * HEATING) * F, hkl)
hot_surface = dilation_from_spots(out_hot, hkl, C)
hot_energy = dilation_from_energy(out_hot, energy_hot, hkl, mid)
assert abs(hot_surface - found) < 1e-10
assert abs(hot_energy - true - 3 * ALPHA * HEATING) < 1e-6

# --- residual normal stress: error of dilation and of stress
T_NN = 10.0
stress_t = stress + np.diag([0, 0, T_NN])
eps_t = strain_from_stress(C, Q0.T @ stress_t @ Q0)
out_t = laue(Q0 @ (I3 + eps_t), hkl)[0]
e_t, Q_t = read_pattern(out_t, hkl)[:2]
found_t = surface_dilation(e_t, Q_t[2], C)
error_t = found_t - np.trace(eps_t)
assert abs(error_t + T_NN / K) < 1e-6             # second order in strain
sigma_t = Q_t @ contract(C, e_t + found_t / 3 * I3) @ Q_t.T
assert np.allclose(sigma_t, stress_t - T_NN * I3, atol=0.15)

# --- normal stress under a laterally varying film stress, from equilibrium;
# s11 is taken as uniform through the thickness, which holds only for small q h
# (here q h = 0.63, so the value is a rough estimate)
x, z, q, h, amp = sp.symbols('x z q h S', positive=True)
u = sp.symbols('u', positive=True)
s11 = amp * sp.cos(q * x)
s13 = -sp.integrate(sp.diff(s11, x), (u, 0, z))
s33 = -sp.integrate(sp.diff(s13, x).subs(z, u), (u, 0, z))
mean33 = sp.integrate(s33.subs(x, 0), (z, 0, h)) / h
assert sp.simplify(mean33 + amp * (q * h)**2 / 6) == 0
AMP, PERIOD, THICK = 50.0, 10000.0, 1000.0        # MPa, nm, nm
s33_mean = float(mean33.subs({amp: AMP, q: 2 * np.pi / PERIOD, h: THICK}))

# --- measurement errors carried through the whole analysis
NOISE, TRIALS = 1e-4, 400
samples = []
for _ in range(TRIALS):
    d = rng.normal(scale=NOISE, size=out.shape)
    d -= out * np.sum(d * out, axis=1, keepdims=True)
    samples.append(dilation_from_spots(unit(out + d), hkl, C))
noise_error = np.std(samples)
DIST = 1e-4                                       # relative detector-distance error
along = (out @ CENTRE)[:, None]
position = out / along - CENTRE
dist_error = dilation_from_spots(unit(CENTRE + (1 + DIST) * position), hkl, C) - found

# refraction at the surface, free-electron index with 4 x 29 electrons per cell
r_e = const.physical_constants['classical electron radius'][0] * 1e9
decrement = r_e * (HC / energy)**2 * (4 * 29 / A0**3) / (2 * np.pi)
refracted = []
for hh, dn in zip(hkl, decrement):
    t = BEAM[:2] / (1 - dn)
    inside = np.array([t[0], t[1], -np.sqrt(1 - t @ t)])
    leaving = laue(F, hh[None, :], inside)[0][0]
    t = leaving[:2] * (1 - dn)
    refracted.append([t[0], t[1], np.sqrt(1 - t @ t)])
refraction_error = dilation_from_spots(np.array(refracted), hkl, C) - found
c44_error = surface_dilation(e, Q[2], cubic_stiffness(C11, C12, 1.03 * C44)) - found

ppm = 1e6
print(f"Cu stiffness C11, C12, C44 (rough): {C11/1e3:.0f}, {C12/1e3:.0f}, {C44/1e3:.0f} GPa")
print(f"bulk modulus K: {K/1e3:.2f} GPa")
print(f"Cu lattice parameter (rough): {A0:.4f} nm")
print(f"beam band: {E_MIN:.0f} to {E_MAX:.0f} keV; detector half-angle {HALF_ANGLE:.0f} deg")
print(f"imposed stress 11, 22, 12: {stress[0,0]:.0f}, {stress[1,1]:.0f}, {stress[0,1]:.0f} MPa")
print(f"rank, 4 general / 3 of 4 coplanar: {rank_general} / {rank_coplanar}")
print("Grain with [111] normal:")
print(f"number of spots: {len(hkl)}")
print(f"singular values 8 and 9 over largest: {sv[-2]/sv[0]:.3f}, {sv[-1]/sv[0]:.0e}")
print(f"largest spot shift by film strain: {strain_shift*1e3:.3f} mrad")
print(f"largest spot shift by 5 % scaling: {scale_shift*1e3:.0e} mrad")
print(f"measured e 11, 22, 33: {e_s[0,0]*ppm:.1f}, {e_s[1,1]*ppm:.1f}, {e_s[2,2]*ppm:.1f} (1e-6)")
print(f"measured e 12, 13, 23: {e_s[0,1]*ppm:.1f}, {e_s[0,2]*ppm:.1f}, {e_s[1,2]*ppm:.1f} (1e-6)")
print(f"C:e 11, 22, 33: {s_s[0,0]:.2f}, {s_s[1,1]:.2f}, {s_s[2,2]:.2f} MPa")
print(f"C:e 12, |13|, |23|: {s_s[0,1]:.2f}, {abs(s_s[0,2]):.2f}, {abs(s_s[1,2]):.2f} MPa")
print(f"dilation from surface condition: {found*ppm:.2f} (1e-6)")
print(f"dilation imposed: {true*ppm:.2f} (1e-6)")
print(f"difference from normalizing e by trace(U): {(found-true)*ppm:.2f} (1e-6)")
print(f"recovered stress 11, 22, 12: {sigma[0,0]:.2f}, {sigma[1,1]:.2f}, {sigma[0,1]:.2f} MPa")
print("Same stress, other grains (strains in 1e-6):")
for name, (enn, dil, ratio, iso) in table.items():
    print(f"{name}: e_nn {enn*ppm:.1f}, dilation {dil*ppm:.1f}, -ratio {ratio:.3f}, isotropic {iso*ppm:.1f}")
print(f"Voigt shear modulus for isotropic estimate: {G_VOIGT/1e3:.1f} GPa")
print("Photon energy route, refraction neglected:")
print(f"reflection {hkl[mid].astype(int).tolist()}: energy {energy[mid]:.4f} keV")
print(f"its energy shift by dilation alone: {energy_shift:.2f} eV")
print(f"dilation from this energy: {by_energy*ppm:.2f} (1e-6)")
print(f"heating {HEATING:.0f} K, expansion {ALPHA*ppm:.0f} (1e-6/K, rough)")
print(f"heated, surface condition: {hot_surface*ppm:.2f} (1e-6)")
print(f"heated, energy route: {hot_energy*ppm:.2f} (1e-6)")
print("Errors of dilation from surface condition (1e-6):")
print(f"normal stress {T_NN:.0f} MPa: {error_t*ppm:.1f}")
print(f"stress ripple {AMP:.0f} MPa, period {PERIOD:.0f} nm, film {THICK:.0f} nm")
print(f"  mean normal stress at crest, leading order in q h: {s33_mean:.2f} MPa, error {-s33_mean/K*ppm:.1f}")
print(f"spot noise {NOISE*1e3:.1f} mrad per axis, rms of {TRIALS} trials: {noise_error*ppm:.1f}")
print(f"detector distance off by {DIST*100:.2f} %: {dist_error*ppm:.1f}")
print(f"refraction: {refraction_error*ppm:.1f}")
print(f"C44 larger by 3 %: {c44_error*ppm:.1f}")
print("all tests passed")
```

It prints:

```
Cu stiffness C11, C12, C44 (rough): 168, 121, 75 GPa
bulk modulus K: 136.67 GPa
Cu lattice parameter (rough): 0.3615 nm
beam band: 5 to 22 keV; detector half-angle 35 deg
imposed stress 11, 22, 12: 250, 150, 30 MPa
rank, 4 general / 3 of 4 coplanar: 8 / 7
Grain with [111] normal:
number of spots: 22
singular values 8 and 9 over largest: 0.034, 8e-17
largest spot shift by film strain: 1.384 mrad
largest spot shift by 5 % scaling: 7e-13 mrad
measured e 11, 22, 33: 1020.9, -132.3, -888.6 (1e-6)
measured e 12, 13, 23: 346.0, 206.5, 344.2 (1e-6)
C:e 11, 22, 33: 116.63, 16.66, -133.29 MPa
C:e 12, |13|, |23|: 29.99, 0.00, 0.00 MPa
dilation from surface condition: 975.29 (1e-6)
dilation imposed: 975.61 (1e-6)
difference from normalizing e by trace(U): -0.32 (1e-6)
recovered stress 11, 22, 12: 249.92, 149.95, 29.99 MPa
Same stress, other grains (strains in 1e-6):
[111]: e_nn -888.6, dilation 975.3, -ratio 1.098, isotropic 707.4
[001]: e_nn -2836.0, dilation 975.3, -ratio 0.344, isotropic 2257.7
[123]: e_nn -1472.5, dilation 975.3, -ratio 0.662, isotropic 1172.2
Voigt shear modulus for isotropic estimate: 54.4 GPa
Photon energy route, refraction neglected:
reflection [2, 2, 2]: energy 8.4041 keV
its energy shift by dilation alone: -2.73 eV
dilation from this energy: 975.61 (1e-6)
heating 10 K, expansion 17 (1e-6/K, rough)
heated, surface condition: 975.29 (1e-6)
heated, energy route: 1485.78 (1e-6)
Errors of dilation from surface condition (1e-6):
normal stress 10 MPa: -73.5
stress ripple 50 MPa, period 10000 nm, film 1000 nm
  mean normal stress at crest, leading order in q h: -3.29 MPa, error 24.1
spot noise 0.1 mrad per axis, rms of 400 trials: 46.7
detector distance off by 0.01 %: -67.1
refraction: 12.4
C44 larger by 3 %: 29.3
all tests passed
```
